# The Conductance Peak of a Spin-Degenerate Level under Coulomb Blockade: test program

```python
"""
Result under test: a spin-degenerate level that can hold at most one electron
has its sequential linear-conductance peak at eps = +(kT/2) ln 2, where eps is
the level energy measured from the Fermi energy of the leads.
Symbols: rates = (left, right) tunnel rates per spin; U = charging energy;
gamma = left*right/(left+right); f = Fermi function at the level;
G = linear conductance = (2 e^2 gamma/kT) / (exp(x)+3+2 exp(-x)), x = eps/kT.
The reference side is a rate equation over all occupations of a set of
spin-orbitals, solved numerically without using any of the derived formulas.
Energies are in meV unless a name says otherwise.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import digamma, expit


def steady_state(levels, U, kT, rates, mu):
    """Electron flow from the left lead and stationary probabilities."""
    n_orb = len(levels)
    states = np.arange(2**n_orb)
    number = sum((states >> i) & 1 for i in range(n_orb))
    W = np.zeros((len(states), len(states)))
    flow = np.zeros(len(states))
    for i in range(n_orb):
        empty = states[((states >> i) & 1) == 0]
        full = empty | (1 << i)
        addition = levels[i] + U * number[empty]
        for lead in (0, 1):
            x = (addition - mu[lead]) / kT
            fill, drain = rates[lead] * expit(-x), rates[lead] * expit(x)
            W[full, empty] += fill
            W[empty, full] += drain
            if lead == 0:
                flow[empty] += fill
                flow[full] -= drain
    W -= np.diag(W.sum(axis=0))
    W[0, :] = 1.0
    rhs = np.zeros(len(states))
    rhs[0] = 1.0
    p = np.linalg.solve(W, rhs)
    return flow @ p, p


def conductance(levels, U, kT, rates, share=0.5):
    """Central difference of the flow with respect to a small bias."""
    d = 2e-3 * kT
    plus = steady_state(levels, U, kT, rates, (share*d, (share-1)*d))[0]
    minus = steady_state(levels, U, kT, rates, (-share*d, (1-share)*d))[0]
    return (plus - minus) / (2 * d)


def peak(func, low, high):
    res = minimize_scalar(lambda e: -func(e), bounds=(low, high),
                          method="bounded", options={"xatol": 1e-8})
    assert low + 0.01*(high-low) < res.x < high - 0.01*(high-low)
    return res.x


root2 = np.sqrt(2.0)
x_peak = 0.5 * np.log(2.0)
BLOCKED = 1000.0   # charging energy in units of kT that forbids two electrons

# Current formula at finite bias, for unequal rates
for eps, muL, muR, gL, gR in [(0.3, 1.5, -0.7, 0.8, 0.2),
                              (-1.2, 0.4, -2.0, 0.1, 0.9),
                              (2.0, -1.0, 3.0, 0.5, 0.5)]:
    fL, fR = expit(muL - eps), expit(muR - eps)
    formula = 2*gL*gR*(fL-fR) / (gL*(1+fL) + gR*(1+fR))
    direct = steady_state([eps, eps], BLOCKED, 1.0, (gL, gR), (muL, muR))[0]
    assert abs(direct - formula) < 1e-12

# Peak place for several rate ratios and divisions of the bias
for gL, share in [(0.5, 0.5), (0.9, 0.5), (0.1, 1.0), (0.99, 0.2)]:
    found = peak(lambda e: conductance([e, e], BLOCKED, 1.0,
                                       (gL, 1-gL), share), -3, 3)
    assert abs(found - x_peak) < 5e-5

# Line shape, and populations at the peak
unit_rates = (2/3, 1/3)
gamma_unit = unit_rates[0] * unit_rates[1]


def blocked_G(e):
    return conductance([e, e], BLOCKED, 1.0, unit_rates)


for y in (-4.0, -1.0, 0.0, 0.7, 3.0):
    shape = 2 * gamma_unit / (3 + 2*root2*np.cosh(y))
    assert abs(blocked_G(x_peak + y) / shape - 1) < 1e-5
pop = steady_state([x_peak]*2, BLOCKED, 1.0, unit_rates, (0, 0))[1]
assert abs(pop[0] - (root2-1)) < 1e-10
assert abs(pop[1] + pop[2] - (2-root2)) < 1e-10
half = blocked_G(x_peak) / 2
right = brentq(lambda e: blocked_G(e) - half, x_peak, 8)
left = brentq(lambda e: blocked_G(e) - half, -8, x_peak)
width_unit = right - left
assert abs(width_unit - 2*np.arccosh(2 + 3/(2*root2))) < 1e-4
h = 0.02
curvature = -(np.log(blocked_G(x_peak+h)) + np.log(blocked_G(x_peak-h))
              - 2*np.log(blocked_G(x_peak))) / h**2
assert abs(curvature - (6*root2-8)) < 1e-3

# Causes: remove the blockade, remove the degeneracy, go to the second electron
no_block = peak(lambda e: conductance([e, e], 0.0, 1.0, unit_rates), -2, 3)
zeeman = peak(lambda e: conductance([e, e+40], BLOCKED, 1.0, unit_rates), -2, 3)
second = peak(lambda e: conductance([e-40, e-40], 40.0, 1.0, unit_rates), -3, 2)
assert abs(no_block) < 5e-5 and abs(zeeman) < 5e-5
assert abs(second + x_peak) < 5e-5

# Worked example: In2O3 channel acting as a dot (rough typical parameters)
T = 4.2
mass, side_nm, thick_nm = 0.2, 15.0, 3.0
oxide_eps, oxide_nm = 16.0, 5.0
C_source = C_drain = 1.0e-18
rates = np.array([2.0e9, 1.0e9])
barrier_eV, barrier_nm, metal_eV = 0.3, 3.0, 5.0
bias_meV = 0.05
k_meV = sc.k / sc.e * 1e3
kT = k_meV * T
area = (side_nm * 1e-9)**2
C_gate = sc.epsilon_0 * oxide_eps * area / (oxide_nm * 1e-9)
C_total = C_gate + C_source + C_drain
U = sc.e / C_total * 1e3
lever = C_gate / C_total
h2 = sc.hbar**2 / (2*sc.m_e) / sc.e * 1e18      # eV nm^2
axis_eV = h2 * np.pi**2 / (mass * side_nm**2)
spacing = 3 * axis_eV * 1e3
vertical = 3 * h2 * np.pi**2 / (mass * thick_nm**2) * 1e3
shift = kT * x_peak
gamma = rates.prod() / rates.sum()
G_peak = 2 * sc.e**2 * gamma * (3-2*root2) / (sc.k*T)
direct_G = sc.e * 1e3 * rates.sum() * conductance(
    [shift]*2, BLOCKED*kT, kT, rates/rates.sum())
assert abs(direct_G / G_peak - 1) < 1e-5
G_spinless = sc.e * 1e3 * rates.sum() * conductance(
    [0.0], 0.0, kT, rates/rates.sum())
assert abs(G_spinless / (sc.e**2*gamma/(4*sc.k*T)) - 1) < 1e-5


def transmission(delta_eV):
    """Wave matching, dot | barrier | metal; the level is raised by delta."""
    k1 = np.sqrt(mass * axis_eV / h2)
    kap = np.sqrt(mass * (barrier_eV - delta_eV) / h2)
    k3 = np.sqrt((metal_eV + delta_eV) / h2)
    ep, em = np.exp(kap*barrier_nm), np.exp(-kap*barrier_nm)
    # unknowns: reflected, growing, decaying, transmitted amplitudes
    A = np.array([[1, -1, -1, 0],
                  [-1j*k1/mass, -kap/mass, kap/mass, 0],
                  [0, ep, em, -1],
                  [0, kap/mass*ep, -kap/mass*em, -1j*k3]], dtype=complex)
    amp = np.linalg.solve(A, np.array([-1, -1j*k1/mass, 0, 0], dtype=complex))
    return abs(amp[3])**2 * k3 / (k1/mass)


kappa = np.sqrt(mass * barrier_eV / h2)
slope = kappa * barrier_nm / barrier_eV          # 1/eV, leading exponential
slope_matched = np.log(transmission(1e-4)/transmission(-1e-4)) / 2e-4
assert abs(slope / slope_matched - 1) < 0.10     # prefactor slope is left out
speed = np.sqrt(2 * axis_eV * sc.e / (mass * sc.m_e))
rate_estimate = speed / (2*side_nm*1e-9) * transmission(0.0)
b_unit = slope * kT * 1e-3
moved = kT * peak(lambda e: blocked_G(e) * np.exp(b_unit*e), -3, 3)
barrier_shift = moved - shift
assert abs(barrier_shift / (b_unit*kT/(6*root2-8)) - 1) < 0.03


def cauchy_part(e):
    return -quad(lambda w: expit(-w), -100, 100, weight="cauchy",
                 wvar=e, limit=500)[0]


# Virtual hops: level shift in units of hbar*(total rate)/(2 pi)
u = U / kT
by_quad = (np.log((100+x_peak+u)/(100+x_peak))
           + cauchy_part(x_peak) - cauchy_part(x_peak+u))
by_psi = (digamma(0.5 + 1j*(x_peak+u)/(2*np.pi)).real
          - digamma(0.5 + 1j*x_peak/(2*np.pi)).real)
assert abs(by_quad - by_psi) < 1e-5
broadening = sc.hbar * rates.sum() / sc.e * 1e3
renormal = broadening / (2*np.pi) * by_quad

v = bias_meV / kT
bias_peak = kT * peak(lambda e: steady_state(
    [e, e], BLOCKED, 1.0, unit_rates, (v/2, -v/2))[0] / v, -3, 3)
assert abs(bias_peak - shift) < 0.01 * shift

# Finite U and two excited orbitals: six spin-orbitals, 64 states
table = []
for temp in (4.2, 10.0, 20.0, 40.0):
    t = k_meV * temp
    found = t * peak(lambda x: conductance(
        np.array([x, x] + [x + spacing/t]*4), U/t, 1.0, unit_rates), -1.5, 2.5)
    table.append((temp, t*x_peak, found))
assert all(abs(full/law - 1) < 0.01 for temp, law, full in table if temp <= 20)

field_T = kT * 1e-3 * sc.e / (2 * sc.physical_constants["Bohr magneton"][0])
oxide_field = sc.e / (sc.epsilon_0*oxide_eps*area) * 1e-8

print("GENERAL RESULTS (rate equation, energies in kT)")
print(f"peak position, formula (ln 2)/2: {x_peak:.5f}")
print(f"peak position, rate equation: {peak(blocked_G, -3, 3):.5f}")
print(f"peak position without blockade (U=0): {abs(no_block):.4f}")
print(f"peak position, spin splitting 40 kT: {abs(zeeman):.4f}")
print(f"second-electron peak, eps+U: {second:.4f}")
print(f"Fermi function at peak: {expit(-x_peak):.4f}")
print(f"P0 and P1 at peak: {pop[0]:.4f}, {pop[1]+pop[2]:.4f}")
print(f"line factor at peak 3-2*sqrt(2): {3-2*root2:.4f}")
print(f"full width at half maximum: {width_unit:.4f} kT")
print(f"logarithmic curvature c: {curvature:.4f}")
print("IN2O3 EXAMPLE: INPUTS")
print(f"temperature: {T} K; mass: {mass} m_e")
print(f"channel side, thickness: {side_nm}, {thick_nm} nm")
print(f"oxide permittivity, thickness: {oxide_eps}, {oxide_nm} nm")
print(f"source and drain capacitance, each: {C_source*1e18:.1f} aF")
print(f"left, right rates: {rates[0]:.1e}, {rates[1]:.1e} 1/s")
print(f"barrier height, width: {barrier_eV} eV, {barrier_nm} nm")
print(f"metal kinetic energy: {metal_eV} eV; bias: {bias_meV} mV")
print("IN2O3 EXAMPLE: RESULTS")
print(f"kT: {kT:.4f} meV")
print(f"gate, total capacitance: {C_gate*1e18:.2f}, {C_total*1e18:.2f} aF")
print(f"charging energy U: {U:.2f} meV; U/kT: {u:.1f}")
print(f"gate lever arm: {lever:.3f}")
print(f"lateral orbital spacing: {spacing:.2f} meV")
print(f"vertical orbital spacing: {vertical:.0f} meV")
print(f"level above Fermi energy at peak: {shift:.4f} meV")
print(f"same, as gate voltage: {shift/lever:.4f} mV")
print(f"gate drift with temperature: {k_meV*x_peak/lever*1e3:.1f} uV/K")
print(f"gamma: {gamma:.3e} 1/s")
print(f"peak conductance: {G_peak*1e6:.4f} uS")
print(f"spinless peak conductance: {G_spinless*1e6:.4f} uS")
print(f"ratio of the two: {G_peak/G_spinless:.4f}")
print(f"full width: {width_unit*kT:.3f} meV = {width_unit*kT/lever:.3f} mV gate")
print("NEGLECTED EFFECTS")
print(f"rate estimated from barrier matching: {rate_estimate:.2e} 1/s")
print(f"barrier decay constant: {kappa:.3f} 1/nm")
print(f"slope b, exponential / matched: {slope:.2f} / {slope_matched:.2f} 1/eV")
print(f"peak moved by barrier slope: {barrier_shift*1e3:.2f} ueV")
print(f"  as part of main shift: {100*barrier_shift/shift:.2f} %")
print(f"lifetime width hbar*Gamma: {broadening*1e3:.3f} ueV")
print(f"  as part of kT: {100*broadening/kT:.2f} %")
print(f"level renormalization: {renormal*1e3:.3f} ueV")
print(f"  as part of main shift: {100*renormal/shift:.2f} %")
print(f"peak moved by bias, size: {abs(bias_peak-shift)*1e3:.2f} ueV")
print(f"field where spin splitting = kT (g=2): {field_T:.2f} T")
print(f"oxide field of one electron: {oxide_field:.3f} MV/cm")
print("finite U and excited orbitals: T, law, 64-state peak")
for temp, law, full in table:
    print(f"  {temp:.1f} K: {law:.4f} meV, {full:.4f} meV")
print("OK")
```

Running it gives:

```
GENERAL RESULTS (rate equation, energies in kT)
peak position, formula (ln 2)/2: 0.34657
peak position, rate equation: 0.34657
peak position without blockade (U=0): 0.0000
peak position, spin splitting 40 kT: 0.0000
second-electron peak, eps+U: -0.3466
Fermi function at peak: 0.4142
P0 and P1 at peak: 0.4142, 0.5858
line factor at peak 3-2*sqrt(2): 0.1716
full width at half maximum: 3.5679 kT
logarithmic curvature c: 0.4853
IN2O3 EXAMPLE: INPUTS
temperature: 4.2 K; mass: 0.2 m_e
channel side, thickness: 15.0, 3.0 nm
oxide permittivity, thickness: 16.0, 5.0 nm
source and drain capacitance, each: 1.0 aF
left, right rates: 2.0e+09, 1.0e+09 1/s
barrier height, width: 0.3 eV, 3.0 nm
metal kinetic energy: 5.0 eV; bias: 0.05 mV
IN2O3 EXAMPLE: RESULTS
kT: 0.3619 meV
gate, total capacitance: 6.38, 8.38 aF
charging energy U: 19.13 meV; U/kT: 52.9
gate lever arm: 0.761
lateral orbital spacing: 25.07 meV
vertical orbital spacing: 627 meV
level above Fermi energy at peak: 0.1254 meV
same, as gate voltage: 0.1648 mV
gate drift with temperature: 39.2 uV/K
gamma: 6.667e+08 1/s
peak conductance: 0.1013 uS
spinless peak conductance: 0.0738 uS
ratio of the two: 1.3726
full width: 1.291 meV = 1.696 mV gate
NEGLECTED EFFECTS
rate estimated from barrier matching: 2.37e+09 1/s
barrier decay constant: 1.255 1/nm
slope b, exponential / matched: 12.55 / 13.16 1/eV
peak moved by barrier slope: 3.39 ueV
  as part of main shift: 2.70 %
lifetime width hbar*Gamma: 1.975 ueV
  as part of kT: 0.55 %
level renormalization: 1.280 ueV
  as part of main shift: 1.02 %
peak moved by bias, size: 0.00 ueV
field where spin splitting = kT (g=2): 3.13 T
oxide field of one electron: 0.050 MV/cm
finite U and excited orbitals: T, law, 64-state peak
  4.2 K: 0.1254 meV, 0.1254 meV
  10.0 K: 0.2987 meV, 0.2987 meV
  20.0 K: 0.5973 meV, 0.5972 meV
  40.0 K: 1.1946 meV, 1.1504 meV
OK
```
